# Free chloride balancing cupric ion and dichlorocuprate over copper metal

## Problem

Copper metal stands in an acidic, oxygen-free chloride solution at 298.15 K. The standard reduction potentials are

$$\mathrm{Cu^{2+}+e^-\to Cu^+},\quad E_1=0.153\ \mathrm V;\qquad \mathrm{Cu^++e^-\to Cu},\quad E_2=0.521\ \mathrm V,$$

and dichlorocuprate forms by

$$\mathrm{Cu^++2\,Cl^-\rightleftharpoons CuCl_2^-},\qquad \log_{10}\beta_2=5.5 .$$

(a) Find the concentration of free $\mathrm{Cu^+}$ when free $\mathrm{Cu^{2+}}$ is 1 mM.

(b) Find the free chloride concentration at which $\mathrm{Cu^{2+}}$ and $\mathrm{CuCl_2^-}$ are both 1 mM. How does it change if both are 10 mM?

(c) Confirm that every copper couple in the solution gives the same electrode potential.

(d) The solution is to be made from $\mathrm{CuCl_2}$, HCl and excess copper metal. What amounts are needed?

(e) The solubility product of solid CuCl is roughly $2\times10^{-7}$. Can the solution of part (b) be a full equilibrium state?

(f) Estimate how far ionic activities, other species and errors in the data alter the answer.

## Conventions

The elementary charge is set to 1 in the algebra, as in atomic units. A potential in volts is then numerically an energy in eV per electron, and the thermal energy is $kT=0.025693$ eV. Potentials refer to the standard hydrogen electrode.

Concentrations inside equilibrium constants are divided by 1 M and are therefore pure numbers. I write $c_2$ for free $\mathrm{Cu^{2+}}$, $c_1$ for free $\mathrm{Cu^+}$, $c_D$ for $\mathrm{CuCl_2^-}$ and $x$ for free $\mathrm{Cl^-}$. "Free" chloride excludes chloride bound to copper. Pure copper metal has unit activity. Until part (f), the activity of each ion is taken equal to its concentration.

## Solution

### (a) The metal fixes the cuprous ion

A reduction that consumes one electron has standard Gibbs energy $-E$ in these units. The two half-reactions therefore have Gibbs energies $-E_1$ and $-E_2$. Subtracting the second from the first cancels the electron:

$$\mathrm{Cu^{2+}+Cu\rightleftharpoons 2\,Cu^+},$$

$$\Delta G^\circ=-E_1-(-E_2)=E_2-E_1=0.368\ \mathrm{eV}.$$

The positive sign means that, with all species in their standard states, the reaction runs to the left: cuprous ion disproportionates into cupric ion and metal. The equilibrium constant is

$$K=\frac{c_1^2}{c_2}=e^{-(E_2-E_1)/kT}=e^{-0.368/0.025693}=6.02\times10^{-7}.$$

The metal does not appear in the quotient because its activity is 1. Solving for the cuprous ion and choosing the positive root,

$$c_1=\sqrt{Kc_2}=\sqrt{(6.02\times10^{-7})(1.00\times10^{-3})}=2.45\times10^{-5}.$$

Free $\mathrm{Cu^+}$ is thus 0.0245 mM. Chloride does not enter this relation. At a given free $\mathrm{Cu^{2+}}$, the metal sets free $\mathrm{Cu^+}$ whether or not a ligand is present. What the ligand changes is the amount of copper(I) stored as a complex.

### (b) The free chloride

The complexation equilibrium reads

$$\beta_2=\frac{c_D}{c_1x^2}.$$

Multiplying by $x^2$, dividing by $\beta_2$ and inserting $c_1=\sqrt{Kc_2}$ gives

$$x^2=\frac{c_D}{\beta_2c_1}=\frac{c_D}{\beta_2\sqrt{Kc_2}},\qquad
x=\left(\frac{c_D}{\beta_2\sqrt{Kc_2}}\right)^{1/2}.$$

With $\beta_2=10^{5.5}=3.162\times10^5$,

$$x^2=\frac{1.00\times10^{-3}}{(3.162\times10^5)(2.453\times10^{-5})}=1.289\times10^{-4},$$

$$x=0.01135 .$$

**The free chloride concentration is 0.01135 M, or about 11 mM.** The extra digits are kept for the arithmetic below; part (f) shows that the data do not support them.

For equal concentrations $c_2=c_D=c$ the powers of $c$ combine as $c/c^{1/2}=c^{1/2}$ under the outer square root, so

$$x=\frac{c^{1/4}}{\beta_2^{1/2}K^{1/4}} .$$

Raising both concentrations tenfold multiplies the chloride by $10^{1/4}=1.78$, to 20.2 mM. The fourth root has a direct chemical origin. Adding the metal reaction to twice the complexation reaction cancels $\mathrm{Cu^+}$:

$$\mathrm{Cu+Cu^{2+}+4\,Cl^-\rightleftharpoons2\,CuCl_2^-},$$

$$K\beta_2^2=\frac{c_1^2}{c_2}\,\frac{c_D^2}{c_1^2x^4}=\frac{c_D^2}{c_2x^4}=6.02\times10^4 .$$

Four chloride ions take part, hence the fourth power of $x$.

This form also tells which way a solution moves if its chloride is wrong. Suppose $c_2$ and $c_D$ are both 1 mM but $x$ exceeds 11.35 mM. The quotient $c_D^2/(c_2x^4)$ is then smaller than $K\beta_2^2$, the reaction runs to the right, and copper metal dissolves. If $x$ is too small, the reaction runs to the left and the complex decomposes into metal and cupric ion.

The two concentrations act in opposite directions when varied separately. At fixed $c_2$, more complex requires more chloride, $x\propto c_D^{1/2}$. At fixed $c_D$, more cupric ion requires less chloride, $x\propto c_2^{-1/4}$, because it raises the free cuprous ion available for binding.

### (c) One potential for all couples

An electrode at equilibrium has a single potential, so each couple must give the same value in the Nernst equation. For the two given couples,

$$E=E_1+kT\ln\frac{c_2}{c_1}=0.153+0.0953=0.2483\ \mathrm V,$$

$$E=E_2+kT\ln c_1=0.521-0.2727=0.2483\ \mathrm V.$$

Reducing $\mathrm{Cu^{2+}}$ all the way to metal takes two electrons. The Gibbs energies add, $-2E^\circ=-E_1-E_2$, so the standard potential is the mean, $E^\circ=0.337$ V. Then

$$E=0.337+\frac{kT}{2}\ln c_2=0.337-0.0887=0.2483\ \mathrm V.$$

For dichlorocuprate and metal, replace $c_1$ by $c_D/(\beta_2x^2)$ in the second equation:

$$E=E_2-kT\ln\beta_2+kT\ln\frac{c_D}{x^2}=0.52100-0.32538+0.05264=0.2483\ \mathrm V.$$

The term $-kT\ln\beta_2$ shows how chloride stabilises copper(I): it lowers the standard potential for reducing copper(I) to metal by 0.325 V. It raises the standard potential for reducing copper(II) to copper(I) by the same amount. The standard Gibbs energy of the reaction between metal and cupric ion, which forms two copper(I) species, therefore changes by twice this, from 0.368 eV to $0.368-2(0.3254)=-0.283$ eV. The negative sign means that, with all species including chloride in their standard states, copper(I) no longer disproportionates.

### (d) Amounts for preparing the solution

The free concentrations are not the amounts to weigh out. Each $\mathrm{Cu^{2+}}$ that reacts with the metal produces two copper(I) species, either free or complexed. The cupric ion consumed is therefore half of all dissolved copper(I), and the initial amount must be

$$c_{2,\mathrm{start}}=c_2+\frac{c_1+c_D}{2}=1.000+\frac{0.0245+1.000}{2}=1.512\ \mathrm{mM}.$$

Each complex holds two chlorides, so the total chloride is

$$x_{\mathrm{tot}}=x+2c_D=11.35+2.00=13.35\ \mathrm{mM}.$$

The cupric chloride brings $2\times1.512=3.02$ mM of this. The remaining 10.33 mM must come from HCl. Charge balance provides a separate check. Neglecting the minute amount of hydroxide,

$$[\mathrm{H^+}]+2c_2+c_1=x+c_D,$$

$$[\mathrm{H^+}]=11.35+1.00-2.00-0.02=10.33\ \mathrm{mM}.$$

The ideal pH is 1.99. The metal loses 0.512 mmol per litre of solution, so it must be present in at least that amount, with some left over.

The composition was tested by a different route, numerical minimisation of the Gibbs energy. The starting mixture contained 1.512 mM cupric ion, 13.353 mM chloride and excess metal. Relative to metal and free chloride, the standard chemical potentials are $E_1+E_2$ for $\mathrm{Cu^{2+}}$, $E_2$ for $\mathrm{Cu^+}$ and $E_2-kT\ln\beta_2$ for the complex. The minimum reproduced the four free concentrations above. For this case and the corresponding 10 mM case, the largest relative deviation was $6.7\times10^{-7}$.

Two changes of the mixture, both at the same initial cupric concentration and with no solid CuCl allowed, show the role of chloride. With the total chloride doubled, the minimum has 0.362 mM $\mathrm{Cu^{2+}}$ and 2.286 mM $\mathrm{CuCl_2^-}$: more metal has dissolved. With almost no chloride, copper(I) reaches just 0.0300 mM. This agrees with $\sqrt{Kc_2}$ for $c_2$ near 1.5 mM, since hardly any cupric ion is then consumed. In that second case another, non-complexing anion must balance the charge.

### (e) Does solid cuprous chloride form?

Part (b) considered dissolved species and metal. Solid CuCl is another possible product:

$$\mathrm{CuCl(s)\rightleftharpoons Cu^++Cl^-},\qquad K_s=c_1x\ \text{ at saturation}.$$

In the solution of part (b),

$$c_1x=(2.453\times10^{-5})(0.011353)=2.785\times10^{-7}.$$

This exceeds the rough value $K_s=2\times10^{-7}$ by a factor 1.39. With that value the solution is supersaturated. It can persist as a metastable state while no solid nucleates, but it is not the full equilibrium state. The answer to (b) is a full equilibrium, as regards CuCl, if $K_s$ is at least $2.785\times10^{-7}$.

The dependence on concentration follows by inserting the earlier results for $c_2=c_D=c$:

$$c_1x=(Kc)^{1/2}\,\frac{c^{1/4}}{\beta_2^{1/2}K^{1/4}}=\frac{K^{1/4}c^{3/4}}{\beta_2^{1/2}} .$$

The product rises with $c$, so choosing sufficiently low, still equal, concentrations removes the supersaturation. Adding water to the finished solution is a different change, because the two concentrations do not stay equal as the solution re-equilibrates with the metal. For equal concentrations and $K_s=2\times10^{-7}$, the limit is at $c=(1/1.39)^{4/3}$ mM, about 0.6 mM. At 10 mM the product is larger by $10^{3/4}=5.6$, and the supersaturation is much more serious.

If solid does form from the mixture of part (d), the calculated final state has 0.569 mM $\mathrm{Cu^{2+}}$, 0.683 mM $\mathrm{CuCl_2^-}$, 10.80 mM free chloride and 1.184 mmol of solid per litre. So much solid may seem surprising for a supersaturation of 1.39, but the balances explain it. Free chloride falls by just 5%, because the decomposing complex returns part of what the solid takes. Most of the required drop in $c_1x$ must therefore come from $c_1$, which falls by a factor 1.325. Since $c_2=c_1^2/K$, cupric ion must fall by the square of this, about 1.76. That consumes 0.431 mM of it and makes 0.862 mM of new copper(I). The complex gives up another 0.317 mM and free cuprous ion about 0.006 mM. These contributions add up to the solid found, within rounding. The amount of solid belongs to the ideal model with one complex and is very sensitive to it. For the same mixture and the same $K_s$, the other complexes of part (f) lower it to about 0.96 mmol per litre, the Davies activities of part (f) to about 0.28, and both together to about 0.05. Within the ideal model, varying $K_s$ from $1.5\times10^{-7}$ to $2.5\times10^{-7}$ moves it from about 1.8 to 0.45 mmol per litre.

Adjusting the amounts so that $\mathrm{Cu^{2+}}$ returns to 1 mM while solid remains does not restore the requested composition. With solid and metal both present, $c_1$ is fixed at $2.453\times10^{-5}$, so $x=K_s/c_1=8.2$ mM and $c_D=\beta_2K_sx=0.52$ mM. For the assumed $K_s$, the two 1 mM concentrations cannot coexist with solid CuCl at equilibrium.

The threshold was also tested by minimising the Gibbs energy with the solid allowed. Solid formed for $K_s=2\times10^{-7}$ and did not form for a trial value of $4\times10^{-7}$, on either side of the predicted limit.

### (f) How reliable is the number?

**Activities.** If the given constants refer to infinite dilution, activities must replace concentrations. Let $\gamma_1$ and $\gamma_2$ be the activity coefficients of singly and doubly charged ions. The activity of $\mathrm{Cu^+}$ is $\sqrt{K\gamma_2c_2}$, and the complexation condition becomes

$$\gamma_1c_D=\beta_2\sqrt{K\gamma_2c_2}\,(\gamma_1x)^2 .$$

Solving for $x$ and dividing by the ideal result $x_{\mathrm{id}}$ gives

$$\frac{x}{x_{\mathrm{id}}}=\gamma_1^{-1/2}\gamma_2^{-1/4}.$$

The Davies equation estimates the coefficients from the ionic strength $I$, which is half the sum of concentration times squared charge over all ions:

$$\log_{10}\gamma_z=-0.51\,z^2\left(\frac{\sqrt I}{1+\sqrt I}-0.3I\right).$$

Here $I$ is a pure number, relative to 1 M. The factor $z^2$ gives $\gamma_2=\gamma_1^4$, so the correction is $\gamma_1^{-3/2}$. Since $I$ depends on $x$, the equations are solved by iteration, with $\mathrm{H^+}$ balancing the charge. The result is $I=15.70$ mM, $\gamma_1=0.882$ and $\gamma_2=0.606$. Then

$$x=11.35\times0.882^{-3/2}=13.7\ \mathrm{mM},$$

which is 21% above the ideal result. The HCl in the recipe must rise by the same 2.35 mM. For the 10 mM case the same treatment gives $I=47$ mM and $x\approx27$ mM, about 33% above the ideal 20.2 mM, so the tenfold step multiplies the chloride by about 2.0 rather than 1.78. If the constants were instead measured in a medium of this ionic strength and defined with concentrations, this correction must not be applied again.

The supersaturation with respect to CuCl falls to 1.15 when activities are used. That is too close to 1 to decide, from a rough solubility product, whether solid must form.

**Errors in the constants.** Taking the logarithm of the formula for $x$ at fixed $c_2$ and $c_D$ gives

$$\delta\ln x=\frac{\delta(E_2-E_1)}{4kT}-\frac12\,\delta\ln\beta_2 .$$

An increase of 1 mV in the potential difference raises $x$ by 0.98%. An increase of 0.1 in $\log_{10}\beta_2$ lowers it by 10.9%. Quoting $\log_{10}\beta_2$ to one decimal leaves a rounding uncertainty of 0.05, or about 6% in $x$. This is why two digits suffice for the ideal answer.

**Temperature.** Raising $T$ by 10 K while holding $E_1$, $E_2$ and $\beta_2$ fixed lowers $x$ by 11.0%, through the factor $e^{(E_2-E_1)/4kT}$. The real constants also vary with temperature, so this figure measures one contribution and does not predict the full change.

**Other dissolved complexes.** With rough formation constants, the solution also contains about 0.28 mM neutral CuCl, 0.004 mM $\mathrm{CuCl_3^{2-}}$ and 0.02 mM $\mathrm{CuCl^+}$. In the ideal treatment they leave the answer to (b) unchanged, because that answer links free concentrations that have been specified. They do alter the recipe: total chloride rises by about 0.3 mM, and initial cupric ion by about 0.2 mM.

**Acidity and air.** Cuprous oxide can precipitate if the solution is not acidic enough. Taking a rough limiting product $[\mathrm{Cu^+}][\mathrm{OH^-}]=2\times10^{-15}$, the largest permitted hydroxide concentration is $2\times10^{-15}/(2.453\times10^{-5})=8.2\times10^{-11}$, which corresponds to pH 3.9. The recipe, near pH 2, lies safely below this. Oxygen is a more serious disturbance. Water in contact with air holds roughly a quarter of a millimole of oxygen per litre, and each molecule can oxidise four copper(I) ions. One filling of dissolved air thus carries about as many oxidising equivalents as there is copper(I) in the solution. Because excess metal reduces the new cupric ion again, the net result at equilibrium is loss of metal and of about 1 mM acid, not loss of copper(I): in the ideal model without solid, $\mathrm{Cu^{2+}}$ rises to about 1.45 mM, $\mathrm{CuCl_2^-}$ to about 1.14 mM and the supersaturation to about 1.6. The liquid must therefore be deaerated and kept closed.

**Comparison with practice.** Cupric chloride etching of circuit boards relies on the same overall reaction, in which cupric ion and chloride dissolve copper as copper(I) complexes. Working etchants are far more concentrated, with copper and chloride at molar levels. For the dilute case, activities raise the estimated free chloride by 21%; an error of 0.2 in $\log_{10}\beta_2$ would matter about as much. At molar concentrations the Davies equation and the restriction to one complex are no longer justified, and the fourth-root formula should not be extrapolated there. An etching bath is also supplied with an oxidant and limited by transport, so its composition need not be the equilibrium one.

The numerical output following this solution lists the main computed values.

## Table of computed values

```
Input E1 (Cu2+/Cu+): 0.153 V; E2 (Cu+/Cu): 0.521 V
Input log10 beta2: 5.5; beta2: 3.162e+05
Temperature: 298.15 K; kT: 0.025693 eV
Free-energy change of Cu + Cu2+ = 2 Cu+: 0.368 eV
K: 6.019e-07; log10 K: -6.220
Overall constant K*beta2^2: 6.019e+04
Specified Cu2+ and CuCl2-: 1.000 mM each
Free Cu+: 2.453e-05 M = 0.0245 mM
Chloride squared: 1.289e-04 M^2
FREE CHLORIDE: 0.01135 M = 11.35 mM
Free chloride for 10 mM each: 20.19 mM
Electrode potential (all couples): 0.2483 V vs SHE
Standard potential Cu2+/Cu: 0.337 V
Recipe, initial Cu2+: 1.512 mM
Recipe, total chloride: 13.353 mM
Recipe, HCl: 10.329 mM; ideal pH: 1.99
Largest relative deviation of Gibbs minimum: 6.7e-07
Doubled total chloride, Cu2+: 0.362 mM
Doubled total chloride, CuCl2-: 2.286 mM
Almost no chloride, Cu+: 0.0300 mM
Ion product [Cu+][Cl-]: 2.785e-07 M^2
Rough CuCl solubility product: 2e-07 M^2
Supersaturation, ideal: 1.39
Supersaturation, with activities: 1.15
If CuCl forms, solid: 1.184 mmol/L
If CuCl forms, Cu2+: 0.569 mM
If CuCl forms, CuCl2-: 0.683 mM
If CuCl forms, free Cl-: 10.80 mM
Trial solubility product without solid: 4e-07 M^2
Ionic strength (Davies): 15.70 mM
Activity coefficients, charge 1 and 2: 0.882, 0.606
Free chloride with activities: 13.70 mM
Activity shift of chloride: +20.7 %
Rough CuCl(aq): 0.28 mM
Rough CuCl3(2-): 0.0036 mM
Rough CuCl+: 0.023 mM
Rough upper pH limit against Cu2O: 3.9
Chloride shift for +1 mV in E2-E1: +0.98 %
Chloride shift for +0.1 in log10 beta2: -10.9 %
Shift for +10 K, E1, E2, beta2 fixed: -11.0 %
```
